# Even Ordering of ALD Supercycles with an Integer Error Accumulator

Before the permittivity or leakage of a mixed oxide film is calculated, one has to decide whether the film enters the calculation as one material with one composition, or as a stack of layers. For a film grown by atomic layer deposition (ALD), the answer depends partly on the order of the deposition cycles. Twelve HfO₂ cycles followed by five Al₂O₃ cycles have nominally the same average composition as a well-spread sequence of the same seventeen cycles, but not the same composition in a slice one nanometre thick.

Call the two kinds of cycle A and B. A supercycle has $N$ cycles, of which $M$ are B, and it is repeated many times. We want an order in which any two windows of equal length hold nearly equal numbers of B cycles. A window is a run of successive cycles; it may cross from one supercycle into the next.

## Five cycles by hand

Take $N=5$ and $M=2$. Each cycle should contribute $2/5$ of a B, but a cycle cannot be split. We therefore keep a running debt in units of one fifth of a B. Every cycle adds 2 to the debt. When the debt reaches 5, a whole B is due: we deposit it and subtract 5. Otherwise we deposit A. Start with a debt of 2:

- $2+2=4$, below 5: deposit A, keep 4.
- $4+2=6$, at least 5: deposit B, keep 1.
- $1+2=3$: deposit A, keep 3.
- $3+2=5$: deposit B, keep 0.
- $0+2=2$: deposit A, keep 2.

The order is ABABA. It holds two B cycles, and the debt is back at 2, so the next supercycle will be the same.

Now count B cycles in windows of three, starting at each of the five cycles: ABA, BAB, ABA, BAA, AAB. The counts are 1, 2, 1, 1, 1. Their mean is $6/5$, and each count is one of the two integers next to it. Windows of two give 1, 1, 1, 1, 0, with mean $4/5$. The counts again differ by at most one. The debt explains why: the B cycles in a window can differ from their ideal share only by the change in debt across the window, and that change is always less than one whole B.

## The rule in general

Let $N\ge1$ and $0\le M\le N$ be integers. Choose an integer starting error $e_0$ with $0\le e_0<N$. For each cycle:

1. Add $M$ to the error.
2. If the error is now at least $N$, deposit B and subtract $N$.
3. Otherwise deposit A.

Let $e_k$ be the error after $k$ cycles and $B_k$ the number of B cycles among them. The error has received $M$ a total of $k$ times and lost $N$ a total of $B_k$ times, so

$$e_k=e_0+kM-NB_k. \tag{1}$$

The error also stays between 0 and $N-1$. If this holds before a cycle, adding $M\le N$ gives at most $2N-1$. A value of $N$ or more is reduced by $N$ and lands between 0 and $N-1$; a smaller value is left alone. Inserting (1) into $0\le e_k<N$ gives

$$NB_k\le e_0+kM<N(B_k+1),$$

and division by $N$ yields

$$B_k=\left\lfloor\frac{e_0+kM}{N}\right\rfloor. \tag{2}$$

For $k=N$ this is $\lfloor M+e_0/N\rfloor=M$, because $e_0/N<1$. The supercycle therefore holds the required number of B cycles. Equation (1) then gives $e_N=e_0+NM-NM=e_0$, so the order repeats without a correction at the joint. Since all quantities are integers, no rounding error builds up.

## Why the windows agree

Let $W_i(L)=B_{i+L}-B_i$ be the number of B cycles in the window of $L$ cycles that begins after cycle $i$. Solving (1) for $NB_k$ at both ends and subtracting,

$$NW_i(L)=\big[e_0+(i+L)M-e_{i+L}\big]-\big[e_0+iM-e_i\big]=LM+e_i-e_{i+L},$$

so that

$$W_i(L)=\frac{LM}{N}+\frac{e_i-e_{i+L}}{N}. \tag{3}$$

Both errors lie between 0 and $N-1$, so the last term is at most $(N-1)/N$ in size. The integer $W_i(L)$ is thus less than one away from $LM/N$. If $LM/N$ is not an integer, this leaves its floor and its ceiling; if it is an integer, $W_i(L)$ equals it. Either way, two windows of equal length differ by at most one B cycle.

We can also say how many windows hold each number. Write $LM=qN+r$ with $0\le r<N$, and let the window start at each of the $N$ cycles in turn. Each B cycle of the supercycle is then counted $L$ times, so the counts add up to $LM$. If $n_+$ windows hold $q+1$ and the others hold $q$,

$$Nq+n_+=LM=Nq+r,\qquad\text{so}\qquad n_+=r. \tag{4}$$

The same sum shows that no order does better. For any order with $M$ B cycles, the mean window count is $LM/N$. When this is not an integer, the counts cannot all be equal, and a difference of at least one is unavoidable.

## Are there other orders as good?

Apart from the choice of starting point, there are none. Suppose some periodic order has window counts that differ by at most one for every $L$. The counts then take one value, equal to the mean, or two neighbouring values with the mean strictly between them. In both cases $|W_i(L)-LM/N|<1$.

Define $d_k=NB_k-kM$ for this order. Then $d_{i+L}-d_i=NW_i(L)-LM$ is an integer smaller than $N$ in size. Moreover $d_{k+N}=d_k+NM-NM=d_k$, so the sequence is periodic and has a largest value $D$. Put $e_k=D-d_k$, which lies between 0 and $N-1$. With $b_{k+1}=1$ if the next cycle is B and 0 if it is A,

$$e_{k+1}=e_k+M-Nb_{k+1}.$$

If $e_k+M\ge N$, the next cycle must be B, or the error would leave its range at the top. If $e_k+M<N$, it must be A, or the error would become negative. This is the accumulator rule.

It remains to compare different starting errors. Let $g$ be the greatest common divisor of $M$ and $N$, and write $e_0=ga+c$ with $0\le c<g$. The remainder $c$ stays in the error at every step and never affects the comparison with $N$, since $M$ and $N$ are multiples of $g$. We may set $c=0$. The error then visits all $N/g$ multiples of $g$ below $N$, because $kM$ takes $N/g$ different values modulo $N$. Another start $a$ therefore begins the same cyclic sequence at another place.

These $N/g$ orders are distinct. If two different starts gave the same order, their errors would keep a constant nonzero difference. When the smaller error reached $N-g$, the larger would be at least $N$, which is impossible.

Enumeration of all 2046 orders with $N\le10$ confirmed both this converse and the lower bound. The direct result was tested for all 910 accumulator cases with $N\le13$, with windows up to $2N$ cycles long.

## What the starting error is for

A shift does not matter in an endlessly repeated film, but it does matter when growth stops in mid-supercycle. Rearranging (1),

$$B_k-\frac{kM}{N}=\frac{e_0-e_k}{N}. \tag{5}$$

The left side is the excess of B cycles over the ideal share so far. Since $e_k$ lies between 0 and $N-1$, the right side lies between $-(N-1-e_0)/N$ and $e_0/N$. The choice $e_0=\lfloor N/2\rfloor$ balances the two limits and keeps the excess within half a cycle at every $k$. Starting from $e_0=0$ guarantees only $(N-1)/N$, and this limit is reached when $M$ and $N$ have no common factor.

## Even gaps are not enough

One might try to space the B cycles evenly and stop there. The accumulator does space them evenly. For $M\ge1$, the $j$-th B occurs at the first $k$ with $B_k\ge j$. By (2) this means $e_0+kM\ge jN$, so

$$k_j=\left\lceil\frac{jN-e_0}{M}\right\rceil.$$

Rounding up adds some $\delta_j$ with $0\le\delta_j<1$. Hence $k_{j+1}-k_j=N/M+\delta_{j+1}-\delta_j$ is an integer less than one away from $N/M$. Each gap is the floor or the ceiling of $N/M$.

The reverse inference fails. Take $N=17$, $M=5$ and gaps 3, 3, 3, 4, 4, which gives

BAABAABAABAAABAAA.

The first ten cycles hold four B cycles, the last ten hold two. The short gaps have gathered on one side and the long gaps on the other. The gaps must themselves be spread out, and the accumulator does this without being told to.

## A hafnium aluminate film

Let A be an HfO₂ cycle and B an Al₂O₃ cycle, with $N=17$, $M=5$ and $e_0=8$. The errors after successive cycles begin 13, 1, 6, 11, 16, 4, and the order is

ABAAABAABAABAAABA,

with cyclic gaps 4, 3, 3, 4, 3. The largest early-stop error is $8/17=0.471$ of a B cycle; with $e_0=0$ it would be $16/17=0.941$.

We take rough growths per cycle of $g_A=0.10$ nm and $g_B=0.09$ nm. One supercycle is then $12(0.10)+5(0.09)=1.65$ nm thick, and six give 9.90 nm. A window with $W$ B cycles has thickness

$$(L-W)g_A+Wg_B=Lg_A+W(g_B-g_A).$$

Since $W$ varies by at most one, windows of equal cycle number differ in thickness by at most $|g_B-g_A|=0.01$ nm. Counting by cycles and slicing by depth are therefore nearly the same here. With very unequal growths they need not be.

Composition needs the number of metal atoms per cycle. Rough film densities of 9.5 g/cm³ for HfO₂ and 3.0 g/cm³ for Al₂O₃ give $n_A=2.72$ Hf and $n_B=3.19$ Al atoms per nm² and cycle. The aluminium share of the cations in a window is

$$x=\frac{Wn_B}{Wn_B+(L-W)n_A}. \tag{6}$$

For the whole supercycle this is $15.95/(15.95+32.64)=0.33$.

In windows of ten cycles, about 1 nm, $LM=50=2\cdot17+16$. By (4), sixteen windows hold three B cycles and one holds two. Equation (6) gives $x=0.33$ for the sixteen and 0.23 for the one. The order with sorted gaps ranges from 0.23 to 0.44, and the blocked order, twelve A then five B, from 0 to 0.54.

In windows of five cycles, the accumulator gives one or two B cycles, and $x$ is 0.23 or 0.44. The order with sorted gaps does equally well at this length; among windows shorter than a supercycle, its defect appears only at 7 and 10 cycles. A difference of one B cycle is thus the least possible, but it is not a small change of composition in a short window. From (3), $|W/L-M/N|<1/L$, so the B share of the cycles approaches its mean as the window grows.

## From cycles to atoms

The theorem counts cycles. Three properties of real growth stand between this count and the positions of atoms.

First, a cycle is not an atomic plane. If a cation layer is estimated as the two-thirds power of the cation density, each cycle of either oxide deposits about 0.30 of a layer. Roughly three cycles share one layer, so the letters in the order should not be read as a stack of crystal planes.

Second, the growth in a cycle depends on the surface it meets. Suppose that a cycle on the other oxide deposits a fraction $s=0.20$ less; this value is assumed. The accumulator order has ten changes of material per supercycle, five into B and five into A. Its thickness falls to

$$1.65-0.20\,[5(0.09)+5(0.10)]=1.46\ \text{nm},$$

and six supercycles give 8.76 nm instead of 9.90 nm. All five Al₂O₃ cycles are weakened but only five of the twelve HfO₂ cycles, so the aluminium fraction falls as well:

$$x=\frac{0.8\cdot5\cdot3.19}{0.8\cdot5\cdot3.19+(12-0.2\cdot5)\cdot2.72}=\frac{12.76}{42.68}=0.30.$$

The blocked order has two changes and is hardly affected: 9.67 nm and $x=0.32$. These figures treat the first cycle of the film as if another supercycle lay beneath it; without a loss in that cycle, the film would be at most 0.02 nm thicker. At fixed numbers of cycles, separating the Al₂O₃ cycles is paid for with a larger departure from the nominal thickness and composition. The cost depends on the number of changes of material, so in each repeated supercycle the order with sorted gaps, which also has ten, pays the same as the accumulator order. If $s$ is known, $M$, $N$ and the number of supercycles can be chosen again to reduce both departures, within the steps that whole cycles allow.

The evenness itself survives this effect when $2M\le N$ and $N\ge2$. A window of two cycles then holds at most $\lceil2M/N\rceil\le1$ B, so no two B cycles touch. Every B follows an A, and the aluminium in a window is $(1-s)n_BW_i$. Every B is also followed by an A, which is weakened. The weakened A cycles in a window are the successors of the B cycles in the window one step earlier, so the hafnium dose is

$$n_A\,[\,L-W_i-sW_{i-1}\,].$$

Each count varies by at most one. The aluminium doses therefore differ by at most $(1-s)n_B=2.55$ per nm², and the hafnium doses by at most $(1+s)n_A=3.26$ per nm². In this film both bounds are reached.

Third, intermixing of the cations blurs the profile. We model it by a Gaussian of standard deviation $\sigma=0.30$ nm, again an assumed value. Roughness is left out: it smooths the profile averaged over the film area, but does not mix the layers locally. The Al₂O₃ volume fraction is $\phi=0.45/1.65=0.273$. Before blurring, the profile is 1 in the B slabs and 0 elsewhere, so its root-mean-square (RMS) deviation from the mean is $\sqrt{\phi(1-\phi)}=0.445$ for every order. After blurring, with the supercycle repeated endlessly, it is 0.009 for the accumulator, 0.021 for sorted gaps and 0.18 for the blocked order. The accumulator order found above reads the same backwards. Reflection at a surface that no cation crosses therefore continues its repeated profile, and its value also holds for the film of six supercycles. For the other two orders, such ends change the value, to 0.038 for sorted gaps and 0.21 for the blocked order.

The reason lies in the wavelengths. A Gaussian blur multiplies a wave of period $p$ by $\exp(-2\pi^2\sigma^2/p^2)$. For the supercycle period, $p=1.65$ nm, this factor is 0.52; for half that period it is 0.07. What survives is mainly the longest wave, and its strength depends on the order.

To estimate this strength, neglect the small difference between $g_A$ and $g_B$ and add the phases $e^{2\pi ik/N}$ over the B positions $k$. In the accumulator order, cycle $k$ is B when $e_k<M$: after a B the error is at most $M-1$, after an A at least $M$. For $g=1$ there is an integer $M'$ with $MM'=1+tN$, $t$ an integer. From (1), $k$ equals $M'(e_k-e_0)$ up to a multiple of $N$. The B positions thus correspond to $e=0,\dots,M-1$, and the phases form a geometric series:

$$\left|\sum_{e=0}^{M-1}e^{2\pi iM'e/N}\right|=\left|\frac{\sin(\pi MM'/N)}{\sin(\pi M'/N)}\right|=\frac{\sin(\pi/N)}{|\sin(\pi M'/N)|}.$$

Here $5\cdot7=35=1+2\cdot17$, so $M'=7$ and the sum is $0.184/0.962=0.19$. In the blocked order the B positions are neighbours, and the same series with $M'$ replaced by 1 gives $\sin(5\pi/17)/\sin(\pi/17)=4.3$. The ratio of these sums, about 23, is close to the factor of about 20 between the two blurred ripples, which also contain shorter waves. The accumulator has moved the composition variation to short wavelengths, where a blur of 0.30 nm removes nearly all of it. The theorem concerns window counts and does not make this ripple the least possible. Among all orders with $N=17$ and $M=5$, the accumulator has the smallest ripple at $\sigma=0.10$ and $0.20$ nm, but at $0.30$ nm another order is slightly lower (0.0087 against 0.0088), and at $0.40$ nm the order with gaps 5, 2, 4, 4, 2, which nearly cancels the longest wave, gives 0.0012 against 0.0048.

## When the best order is still layered

An even order does not guarantee a uniform film. Consider light doping, with $M=1$ and $N=25$ at the same growths per cycle. There is one B per supercycle, and every order is a shift of every other. The theorem holds, yet the B cycles lie $24(0.10)+0.09=2.49$ nm apart. With $\sigma=0.30$ nm, the longest wave keeps the fraction $\exp[-2\pi^2(0.30/2.49)^2]=0.75$ of its amplitude. The dopant profile therefore remains layered, and a calculation of a property sensitive to the local dopant content has to keep the layers, unless annealing mixes the film much further. A finer distribution would need a smaller B dose per cycle, not a better order.

The main example lies in the regime of real hafnium aluminate dielectrics: growth near 0.1 nm per cycle and thickness near 10 nm are ordinary for thermal ALD. Its aluminium fraction of about one third is far above the few per cent used in ferroelectric aluminium-doped hafnia, to which the light-doping case is closer. The nominal figures assume a growth per cycle that does not depend on the surface beneath. With the assumed 20% loss, the thickness changes by 12% of its nominal value and the aluminium fraction moves from 0.33 to 0.30. The loss for a given pair of precursors and temperature has to be measured.

For the film at hand, the opening decision can now be made within this model. With the accumulator order and an intermixing blur of 0.30 nm, the remaining ripple is 0.009 in a volume fraction of 0.273, about 3% of it, and a single composition is a reasonable input if the calculated property tolerates that variation. This figure depends strongly on the assumed blur: it is 8% at 0.20 nm, 13% at 0.15 nm and 27% at 0.10 nm. It also refers to the profile averaged over the film plane; in a random mixture the aluminium share of the roughly 29 cations in a cubic nanometre scatters by about 0.09. With the blocked order, repeated endlessly, the ripple is 0.18, about 65% of the mean, and a property sensitive to the local composition has to be calculated for a stack. A property that depends almost linearly on composition may still tolerate a single value. The complete figures are in the numerical output.

## Computed results

```
accumulator cases tested (N up to 13): 910
orders enumerated (N up to 10): 2046
N = 17, M = 5, e0 = 8, supercycles = 6
error after each cycle: 13 1 6 11 16 4 9 14 2 7 12 0 5 10 15 3 8
order, accumulator: ABAAABAABAABAAABA
order, sorted gaps: BAABAABAABAAABAAA
order, blocked: AAAAAAAAAAAABBBBB
cyclic gaps, accumulator: 4 3 3 4 3
cyclic gaps, sorted: 3 3 3 4 4
largest window spread, accumulator: 1 B cycles
largest window spread, sorted gaps: 2 B cycles
largest window spread, blocked: 5 B cycles
largest early-stop error, e0 = 0: 0.941 B cycles
largest early-stop error, e0 = 8: 0.471 B cycles
growth per cycle: HfO2 0.10, Al2O3 0.09 nm
film density: HfO2 9.5, Al2O3 3.0 g/cm^3
metal dose per cycle: Hf 2.72, Al 3.19 per nm^2
supercycle 1.65 nm, film 9.90 nm
largest window thickness spread, accumulator: 0.010 nm
nominal Al cation fraction: 0.328
L = 5: mean 1.471 B; 8 windows hold 2, 9 hold 1
  accumulator: B 1 to 2, Al fraction 0.227 to 0.439
  sorted gaps: B 1 to 2, Al fraction 0.227 to 0.439
  blocked: B 0 to 5, Al fraction 0.000 to 1.000
L = 10: mean 2.941 B; 16 windows hold 3, 1 hold 2
  accumulator: B 2 to 3, Al fraction 0.227 to 0.335
  sorted gaps: B 2 to 4, Al fraction 0.227 to 0.439
  blocked: B 0 to 5, Al fraction 0.000 to 0.540
HfO2 cycle / cation layer: 0.30
Al2O3 cycle / cation layer: 0.30
assumed growth loss on the other oxide: 20 %
  accumulator: 10 changes, film 8.76 nm, Al fraction 0.299
  sorted gaps: 10 changes, film 8.76 nm, Al fraction 0.299
  blocked: 2 changes, film 9.67 nm, Al fraction 0.323
Al dose spread with loss: 2.55, bound 2.55 per nm^2
Hf dose spread with loss: 3.26, bound 3.26 per nm^2
Al2O3 volume fraction: 0.273, unblurred RMS ripple 0.445
assumed blur (standard deviation): 0.30 nm
  RMS ripple after blur, accumulator: 0.0088
  RMS ripple after blur, sorted gaps: 0.0213
  RMS ripple after blur, blocked: 0.1779
```
